# Why close-packed nanoheaters beat the isolated-heater prediction yet run hotter: test program

```python
"""
Result under test: in the linear relaxation-time phonon Boltzmann equation,
neighbouring heaters raise the absolute resistance of a heater, but raise
its apparent conductivity too, because their heating is more diffusive.
Symbols: kappa = channel conductivities, W/(m K); mfp = free paths, nm;
q = wave number, 1/nm; m = inverse screening length, 1/nm;
radius = heater radius, nm; F = Fourier kernel; E = excess over Fourier.
Kernels are for full spheres in full space. Hemispheres in a specular
surface have twice that resistance. Heater temperature is defined as
the volume average of the re-emission temperature. In a powered heater this
differs from the temperature that matches the local energy density, and the
apparent conductivities depend on that choice.
"""
import numpy as np
from scipy.integrate import quad
from scipy.spatial.distance import pdist
from scipy.constants import nano, micro

PI = np.pi


def suppression(x):
    x = np.asarray(x, dtype=float)
    safe = np.where(x < 0.01, 1.0, x)
    full = 3 * (1 - np.arctan(safe) / safe) / safe**2
    return np.where(x < 0.01, 1 - 3 * x**2 / 5 + 3 * x**4 / 7, full)


class Medium:
    def __init__(self, kappa, mfp):
        self.kappa = np.array(kappa, dtype=float)
        self.mfp = np.array(mfp, dtype=float)
        self.total = self.kappa.sum()
        self.rates = 3 * self.kappa / self.mfp**2
        self.W = self.rates.sum()
        # Quadrature nodes for the screened kernels, split at singular points
        edges = sorted(set(1 / self.mfp))
        edges += [edges[-1] * 10.0**k for k in range(1, 7)]
        u, wu = np.polynomial.legendre.leggauss(200)
        u, wu = (u + 1) / 2, wu / 2
        nodes, weights = [], []
        for lo, hi in zip(edges[:-1], edges[1:]):
            nodes.append(lo + (hi - lo) * (3 * u**2 - 2 * u**3))
            weights.append(wu * (hi - lo) * 6 * u * (1 - u))
        self.m = np.concatenate(nodes)
        dm = np.concatenate(weights)
        denom = np.zeros(self.m.size, dtype=complex)
        for rate, path in zip(self.rates, self.mfp):
            y = self.m * path
            real = 0.5 * np.log(np.abs((1 + y) / (1 - y)))
            denom += rate * (1 - (real - 0.5j * PI * (y > 1)) / y)
        sigma = -np.imag(1 / denom) / PI
        self.measure = 2 * self.m * sigma * dm

    def kappa_eff(self, q):
        return sum(k * suppression(q * p)
                   for k, p in zip(self.kappa, self.mfp))

    def excess_ratio(self, r):
        return self.total * np.sum(self.measure * np.exp(-self.m * r))

    def self_kernel(self, radius):
        volume = 4 * PI * radius**3 / 3
        x = self.m * radius
        scaled = 3 * ((x - 1) + (x + 1) * np.exp(-2 * x)) / (2 * x**3)
        yukawa = (1 - (1 + x) * scaled) / (volume * self.m**2)
        F = 1.2 / (4 * PI * self.total * radius)
        E = 1 / (self.W * volume) + np.sum(self.measure * yukawa)
        return F, E

    def pair_kernel(self, radius, d):
        d = np.atleast_1d(d)
        x = self.m * radius
        scaled = 3 * ((x - 1) + (x + 1) * np.exp(-2 * x)) / (2 * x**3)
        decay = np.exp(-np.outer(d - 2 * radius, self.m))
        E = decay @ (self.measure * scaled**2) / (4 * PI * d)
        return 1 / (4 * PI * self.total * d), E


def pair_distances(n):
    """Distinct distances in an n x n unit lattice, neighbours per heater."""
    if n == 1:
        return np.array([]), np.array([])
    points = np.array([(i, j) for i in range(n) for j in range(n)], float)
    squares = np.rint(pdist(points, "sqeuclidean")).astype(int)
    values, counts = np.unique(squares, return_counts=True)
    return np.sqrt(values), 2 * counts / n**2


def array_kernel(medium, radius, n, pitch):
    F, E = medium.self_kernel(radius)
    d, count = pair_distances(n)
    if n > 1:
        Fp, Ep = medium.pair_kernel(radius, d * pitch)
        F, E = F + count @ Fp, E + count @ Ep
    return F, E


def wave_route(medium, radius, n, pitch):
    """Array kernel and long-path dissipation share from wave numbers."""
    dq = 2e-4
    q = np.arange(0, 20001) * dq
    x = q * radius
    xs = np.where(x == 0, 1.0, x)
    form = np.where(x == 0, 1.0, 3 * (np.sin(xs) - xs * np.cos(xs)) / xs**3)
    structure = np.ones_like(q)
    for d, c in zip(*pair_distances(n)):
        structure += c * np.sinc(q * d * pitch / PI)
    step = np.full(q.size, dq)
    step[[0, -1]] *= 0.5
    weight = step * form**2 * structure / (2 * PI**2)
    keff = medium.kappa_eff(q)
    volume = 4 * PI * radius**3 / 3
    kernel = np.sum(weight * (1 / keff - q**2 / medium.W))
    kernel += 1 / (medium.W * volume)
    long_part = medium.kappa[-1] * suppression(q * medium.mfp[-1])
    return kernel, np.sum(weight * long_part / keff**2) / kernel


# Plane-wave solution of the Boltzmann equation, integrated over angle
for x in (0.003, 0.3, 2.0, 15.0):
    # flux = (v/2) int mu g dmu, g = C T/(1 + i x mu); divided by -i q kappa T
    flux = quad(lambda mu: 0.5 * mu * (1 / (1 + 1j * x * mu)).imag, -1, 1,
                epsabs=1e-13)[0]
    assert abs(-3 * flux / x - suppression(x)) < 1e-7

medium = Medium((50, 50), (20, 800))
radius, pitch, n_side, power = 50.0, 200.0, 11, 10 * micro

# Screened-kernel representation against the response at real wave number
for q in (1e-4, 1e-3, 1e-2, 0.1):
    direct = 1 / (q**2 * medium.kappa_eff(q))
    rebuilt = (1 / (medium.total * q**2) + 1 / medium.W
               + np.sum(medium.measure / (q**2 + medium.m**2)))
    excess = direct - 1 / (medium.total * q**2)
    assert abs(rebuilt - direct) < 1e-4 * excess

# Monte Carlo phonon flights: collisions in the source ball and in a
# neighbour ball, in scaled units, with the far-field return added at escape
trial = Medium((0.5, 0.5), (1, 4))
ball, gap, far, walkers = 1.0, 4.0, 25.0, 120000
rng = np.random.default_rng(7)


def directions(size):
    z = rng.uniform(-1, 1, size)
    phi = rng.uniform(0, 2 * PI, size)
    s = np.sqrt(1 - z**2)
    return np.column_stack((s * np.cos(phi), s * np.sin(phi), z))


position = directions(walkers) * (ball * rng.random(walkers)**(1 / 3))[:, None]
alive = np.arange(walkers)
hits = np.zeros((2, walkers))
ball_volume = 4 * PI * ball**3 / 3
while alive.size:
    r = np.sqrt(np.sum(position**2, axis=1))
    out = r > far
    hits[:, alive[out]] += (trial.W * ball_volume
                            / (4 * PI * trial.total * r[out]))
    alive, position, r = alive[~out], position[~out], r[~out]
    hits[0, alive] += r < ball
    near = np.abs(r - gap) < ball
    cosine = (r[near]**2 + gap**2 - ball**2) / (2 * r[near] * gap)
    hits[1, alive[near]] += (1 - cosine) / 2
    first = rng.random(alive.size) < trial.rates[0] / trial.W
    path = np.where(first, trial.mfp[0], trial.mfp[1])
    length = rng.exponential(size=alive.size) * path
    position = position + directions(alive.size) * length[:, None]
mc = hits.mean(axis=1) / (trial.W * ball_volume)
mc_error = hits.std(axis=1) / np.sqrt(walkers) / (trial.W * ball_volume)
F_self, E_self = trial.self_kernel(ball)
F_pair, E_pair = (v[0] for v in trial.pair_kernel(ball, gap))
theory = np.array([F_self + E_self, F_pair + E_pair])
fourier = np.array([F_self, F_pair])
assert np.all(mc_error < 0.01 * mc)
assert np.all(np.abs(mc - theory) < 4 * mc_error)
assert np.all(mc - fourier > 10 * mc_error)

# Isolated heater and array, by two routes
to_R = 2 / nano
F1, E1 = array_kernel(medium, radius, 1, pitch)
FN, EN = array_kernel(medium, radius, n_side, pitch)
wave1, share1 = wave_route(medium, radius, 1, pitch)
waveN, shareN = wave_route(medium, radius, n_side, pitch)
assert abs(wave1 / (F1 + E1) - 1) < 2e-4
assert abs(waveN / (FN + EN) - 1) < 2e-4
app1 = medium.total * F1 / (F1 + E1)
appN = medium.total * FN / (FN + EN)
predicted = FN * medium.total / app1
assert FN + EN > F1 + E1 and EN > E1
assert appN > app1 and FN + EN < predicted
assert shareN > share1

# Control: the long-path channel is replaced by a short-path channel
control = Medium((50, 50), (20, 20))
C1 = array_kernel(control, radius, 1, pitch)
CN = array_kernel(control, radius, n_side, pitch)
control1 = control.total * C1[0] / sum(C1)
controlN = control.total * CN[0] / sum(CN)
assert controlN / control1 < appN / app1

print("channel conductivities, W/(m K):", medium.kappa)
print("channel free paths, nm:", medium.mfp)
print(f"heater radius {radius:.0f} nm, pitch {pitch:.0f} nm")
print(f"array {n_side} x {n_side}, side {(n_side-1)*pitch:.0f} nm "
      "between outer centres")
print(f"power per heater {power/micro:.1f} microwatt")
print("Monte Carlo test (scaled units): self, neighbour")
print("  simulated  ", np.round(mc, 5))
print("  std. error ", np.round(mc_error, 5))
print("  formula    ", np.round(theory, 5))
print("  Fourier    ", np.round(fourier, 5))
print("wave number 1/nm, effective conductivity W/(m K):")
for q in (1e-4, 1e-3, 1e-2, 2e-2):
    print(f"  {q:.4f}  {float(medium.kappa_eff(q)):.2f}")
print("distance nm, excess/Fourier ratio of point response:")
for r in (100, 200, 400, 800, 1600, 3200):
    print(f"  {r:5d}  {medium.excess_ratio(r):.4f}")
for name, F, E, app, share in (("isolated", F1, E1, app1, share1),
                               ("array", FN, EN, appN, shareN)):
    print(f"{name}: resistances in K/W")
    print(f"  Fourier {F*to_R:.0f}, excess {E*to_R:.0f}, "
          f"total {(F+E)*to_R:.0f}")
    print(f"  excess/Fourier {E/F:.4f}")
    print(f"  temperature rise {(F+E)*to_R*power:.3f} K, "
          f"Fourier {F*to_R*power:.3f} K")
    print(f"  apparent conductivity {app:.2f} W/(m K)")
    print(f"  long-path share of dissipation {share:.4f}")
print(f"array rise predicted from isolated heater "
      f"{predicted*to_R*power:.3f} K")
print(f"actual/predicted array rise {(FN+EN)/predicted:.4f}")
print(f"control, both paths 20 nm: isolated {control1:.2f}, "
      f"array {controlN:.2f} W/(m K)")

print("pitch nm, total resistance K/W, apparent conductivity W/(m K):")
scan, totals = [], []
for p in (120, 200, 300, 400, 800, 1600, 6400):
    F, E = array_kernel(medium, radius, n_side, p)
    scan.append(medium.total * F / (F + E))
    totals.append(F + E)
    print(f"  {p:5d}  {(F+E)*to_R:9.0f}  {scan[-1]:.2f}")
assert min(scan) > app1 and min(totals) > F1 + E1
assert np.all(np.diff(totals) < 0)
assert 0 < int(np.argmax(scan)) < len(scan) - 1

print("heaters per side, total resistance K/W, apparent W/(m K):")
growth = []
for n in (1, 3, 5, 11, 21, 41):
    F, E = array_kernel(medium, radius, n, pitch)
    growth.append(medium.total * F / (F + E))
    print(f"  {n:3d}  {(F+E)*to_R:9.0f}  {growth[-1]:.2f}")
assert np.all(np.diff(growth) > 0) and growth[-1] < medium.total

print("every check passed")
```

Running it gives:

```
channel conductivities, W/(m K): [50. 50.]
channel free paths, nm: [ 20. 800.]
heater radius 50 nm, pitch 200 nm
array 11 x 11, side 2000 nm between outer centres
power per heater 10.0 microwatt
Monte Carlo test (scaled units): self, neighbour
  simulated   [0.35274 0.02239]
  std. error  [7.8e-04 6.0e-05]
  formula     [0.35202 0.02246]
  Fourier     [0.09549 0.01989]
wave number 1/nm, effective conductivity W/(m K):
  0.0001  99.81
  0.0010  86.68
  0.0100  50.75
  0.0200  46.22
distance nm, excess/Fourier ratio of point response:
    100  0.7653
    200  0.5936
    400  0.3655
    800  0.1475
   1600  0.0284
   3200  0.0016
isolated: resistances in K/W
  Fourier 38197, excess 50428, total 88625
  excess/Fourier 1.3202
  temperature rise 0.886 K, Fourier 0.382 K
  apparent conductivity 43.10 W/(m K)
  long-path share of dissipation 0.0353
array: resistances in K/W
  Fourier 269159, excess 104581, total 373741
  excess/Fourier 0.3885
  temperature rise 3.737 K, Fourier 2.692 K
  apparent conductivity 72.02 W/(m K)
  long-path share of dissipation 0.2849
array rise predicted from isolated heater 6.245 K
actual/predicted array rise 0.5985
control, both paths 20 nm: isolated 82.36, array 97.05 W/(m K)
pitch nm, total resistance K/W, apparent conductivity W/(m K):
    120     616225  68.67
    200     373741  72.02
    300     265293  72.44
    400     215595  71.28
    800     148034  64.81
   1600     117622  57.02
   6400      95843  47.38
heaters per side, total resistance K/W, apparent W/(m K):
    1      88625  43.10
    3     154563  53.25
    5     214226  59.97
   11     373741  72.02
   21     619947  81.47
   41    1098854  88.99
every check passed
```
